**Allowed peak current density of a pulsed, self-heated cobalt line**

The program solves Black's lifetime equation, written for the average current density, together with steady Joule heating and tests that the allowed peak j(r) at duty cycle r < 1 satisfies r^(−1/2) < j(r)/j(1) < 1/r. Here j0 is the average density that meets the lifetime goal at metal temperature T0, dT is the temperature rise, Ea the activation energy, n the current exponent, and s = −d ln j/d ln r. Over 200 random parameter sets, it asserts that the one-unknown solver agrees with a direct search for the allowed peak and that both bounds hold. It also asserts the 1/r gain at Ea = 0, the runaway limit in a weakly activated case, the formula for s, and the error multiplier −2p of the unmixed temperature–current cycle. Further assertions cover the mesh and domain convergence of the heat-flow calculation and the agreement of a pulsed thermal model with steady heating at 3 GHz. For the isolated line, the output shows gains of 6.42 at r = 0.1 and 30.6 at r = 0.01, with the unmixed cycle losing stability below r = 0.138. In a dense array of equally loaded lines, the allowed peak at r = 0.1 falls from 55.6 to 28.0 MA/cm². The program does not run the mixed cycle; the mixing fractions in the text follow from the tested multiplier by algebra.

## Check in Python

```python
"""Allowed peak current density of a pulsed interconnect line.

Result under test: when Black's lifetime equation, written for the average
current density, and steady Joule heating are solved together, the allowed
peak j(r) at duty cycle r < 1 satisfies
    r**(-1/2) < j(r)/j(1) < 1/r.
Symbols: j0 = average density meeting the lifetime goal at metal temperature
T0; Ea = activation energy (eV); n = current exponent; dT = metal temperature
minus T0; beta = relative resistivity slope (1/K); heat = rho0*area/g, the
temperature rise per squared rms density without resistivity feedback;
g = heat conductance to the sink per line length (W/(m K)).
SI units inside, except Ea in eV.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

KB = const.k / const.e                      # eV/K
MA_CM2 = 1e10                               # A/m^2 in one MA/cm^2
Case = namedtuple("Case", "j0 T0 Ea n heat beta")


def log_derating(c, dT):
    return c.Ea / (c.n * KB) * (1 / (c.T0 + dT) - 1 / c.T0)


def solve_peak(c, r):
    """One-unknown solver: bracket by doubling, then bisect in dT."""
    def excess(dT):
        rms_squared = dT / (c.heat * (1 + c.beta * dT))
        return np.log(r * rms_squared) - 2 * (np.log(c.j0) + log_derating(c, dT))
    low, high = 1e-12, 1.0
    while excess(high) < 0:
        high *= 2
        if high > 1e12:
            raise ValueError("no lifetime-limited root: thermal runaway")
    for _ in range(200):
        middle = 0.5 * (low + high)
        if excess(middle) < 0:
            low = middle
        else:
            high = middle
    dT = 0.5 * (low + high)
    return dT, c.j0 * np.exp(log_derating(c, dT)) / r


def steady_rise(c, rms_squared):
    a = c.heat * rms_squared
    return a / (1 - c.beta * a) if c.beta * a < 1 else np.inf


def log_life(c, r, peak):
    """Log of lifetime divided by the goal, from Black's equation."""
    T = c.T0 + steady_rise(c, r * peak**2)
    return -c.n * np.log(r * peak / c.j0) + c.Ea / KB * (1 / T - 1 / c.T0)


def direct_peak(c, r):
    """Search over the peak itself; nan if runaway comes before the goal."""
    top = 1.001 * c.j0 / r
    if c.beta > 0:
        top = min(top, (1 - 1e-12) / np.sqrt(c.beta * c.heat * r))
    if log_life(c, r, top) > 0:
        return np.nan
    return np.exp(brentq(lambda x: log_life(c, r, np.exp(x)),
                         np.log(top) - 60, np.log(top), xtol=1e-13, rtol=1e-14))


def feedback(c, dT):
    return c.Ea * dT * (1 + c.beta * dT) / (c.n * KB * (c.T0 + dT)**2)


def shape_factor(width, height, below, above, half_cell, h):
    """Heat flow per length / (k * temperature difference), lengths in nm.
    Half cell with mirror sides, insulated top, isothermal bottom."""
    nx = round(half_cell / h)
    ny = round((below + height + above) / h)
    index = np.arange((nx + 1) * (ny + 1)).reshape(ny + 1, nx + 1)
    wx = np.ones((ny + 1, nx))
    wx[[0, -1], :] = 0.5
    wy = np.ones((ny, nx + 1))
    wy[:, [0, -1]] = 0.5
    a = np.concatenate([index[:, :-1].ravel(), index[:-1].ravel()])
    b = np.concatenate([index[:, 1:].ravel(), index[1:].ravel()])
    w = np.concatenate([wx.ravel(), wy.ravel()])
    K = coo_matrix((np.concatenate([w, w, -w, -w]),
                    (np.concatenate([a, b, a, b]), np.concatenate([a, b, b, a]))),
                   shape=(index.size, index.size)).tocsr()
    y, x = np.meshgrid(np.arange(ny + 1) * h, np.arange(nx + 1) * h, indexing="ij")
    tiny = 1e-6
    metal = ((x <= width / 2 + tiny) & (y >= below - tiny)
             & (y <= below + height + tiny))
    fixed = (metal | (y < tiny)).ravel()
    temperature = metal.astype(float).ravel()
    free = np.flatnonzero(~fixed)
    rows = K[free]
    temperature[free] = spsolve(rows[:, free].tocsc(), -(rows @ temperature),
                                permc_spec="MMD_AT_PLUS_A")
    field = temperature.reshape(ny + 1, nx + 1)
    return 2 * np.sum(wy[0] * field[1])


def round_wire_shape(radius, centre, total):
    """Image sum for a thin round wire in the same dielectric slab."""
    m = np.arange(1, 20001)
    sign = (-1.0)**m
    images = sum(np.sum(sign * (np.log(np.abs(2 * q * m * total - 2 * centre))
                                - np.log(2 * m * total))) for q in (1, -1))
    return 2 * np.pi / (np.log(2 * centre / radius) + images)


def pulsed_extremes(c, r, peak, frequency, tau):
    """Periodic lowest and highest dT of a lumped line with time constant tau."""
    drive = c.heat * peak**2
    gain = 1 - drive * c.beta
    plateau = drive / gain
    on = np.exp(-gain * r / (frequency * tau))
    off = np.exp(-(1 - r) / (frequency * tau))
    high = plateau * (1 - on) / (1 - on * off)
    return high * off, high


# ---- Rough cobalt-line inputs
width, height, below, above, pitch = 20.0, 40.0, 200.0, 100.0, 40.0   # nm
rho0, beta, k_diel = 15e-8, 0.002, 0.3
T0, Ea, n, j0 = 378.0, 2.0, 2.0, 10 * MA_CM2
heat_capacity, interface, frequency, T_phase = 3.8e6, 1e-8, 3e9, 700.0
area = width * height * 1e-18

# ---- Heat conductance: mesh, domain and bracketing tests
geometry = (width, height, below, above)
S5, S2, S1 = [shape_factor(*geometry, 800.0, h) for h in (5.0, 2.5, 1.25)]
S_wide = shape_factor(*geometry, 1200.0, 2.5)
assert abs(S1 - S2) < abs(S2 - S5) and abs(S1 / S2 - 1) < 0.01
assert abs(S_wide / S2 - 1) < 0.002
centre, total = below + height / 2, below + height + above
S_in = round_wire_shape(width / 2, centre, total)
S_out = round_wire_shape(np.hypot(width, height) / 2, centre, total)
assert S_in < S1 < S_out
A2, A1 = [shape_factor(*geometry, pitch / 2, h) for h in (2.5, 1.25)]
assert width / below < A1 < pitch / below and abs(A1 / A2 - 1) < 0.01
g, g_array = k_diel * S1, k_diel * A1
line = Case(j0, T0, Ea, n, rho0 * area / g, beta)

# ---- Solver and both bounds against the direct search, random parameters
rng = np.random.default_rng(4)
for _ in range(200):
    j_test = 10**rng.uniform(10, 11.5)
    c = Case(j_test, rng.uniform(300, 420), rng.uniform(0.5, 3),
             rng.uniform(1, 2), 10**rng.uniform(-1, 1.7) / j_test**2,
             rng.uniform(0, 0.004))
    r = 10**rng.uniform(-3, -0.05)
    pulsed, constant = direct_peak(c, r), direct_peak(c, 1.0)
    assert abs(solve_peak(c, r)[1] / pulsed - 1) < 1e-8
    assert r**-0.5 < pulsed / constant < 1 / r

# ---- Without thermal activation the gain is 1/r exactly
cold = line._replace(Ea=0.0)
assert abs(direct_peak(cold, 0.1) / direct_peak(cold, 1.0) - 10) < 1e-8

# ---- Runaway limit on a weakly activated case where it is reachable
weak = line._replace(Ea=0.05)
r_min = j0**2 * weak.heat * beta * np.exp(-2 * weak.Ea / (n * KB * T0))
assert np.isnan(direct_peak(weak, 0.98 * r_min))
assert np.isfinite(direct_peak(weak, 1.02 * r_min))
r_min_line = j0**2 * line.heat * beta * np.exp(-2 * Ea / (n * KB * T0))

# ---- Duty-cycle table, slope, alternation, and pulsed heating
tau = heat_capacity * area / g
duties = (1.0, 0.5, 0.1, 0.01)
table = []
for r in duties:
    dT, peak = solve_peak(line, r)
    p = feedback(line, dT)
    slope = (1 + p) / (1 + 2 * p)
    step = 1e-3
    measured = -(np.log(direct_peak(line, r * np.exp(step)))
                 - np.log(direct_peak(line, r * np.exp(-step)))) / (2 * step)
    assert abs(measured - slope) < 1e-5
    scan = [log_life(line, r, f * peak) for f in np.linspace(0.2, 1.3, 60)]
    assert np.all(np.diff(scan) < 0)

    def alternate(rise):
        trial = j0 * np.exp(log_derating(line, rise)) / r
        return steady_rise(line, r * trial**2)
    shift = 1e-4
    assert abs((alternate(dT + shift) - dT) / shift + 2 * p) < 1e-3 * (1 + 2 * p)
    rise = 0.0
    for _ in range(2000):
        previous, rise = rise, alternate(rise)
    assert (abs(rise - dT) < 1e-7) == (2 * p < 1)
    ripple = 0.0
    if r < 1:
        low, high = pulsed_extremes(line, r, peak, frequency, tau)
        assert abs(0.5 * (low + high) / dT - 1) < 0.02
        ripple = high - low
    table.append((r, dT, peak, slope, 2 * p, ripple))
cycle = sorted((previous, rise))            # alternation at the smallest duty
assert max(row[1] for row in table) + T0 < T_phase
slow_high = pulsed_extremes(line, 0.1, table[2][2], 1e6, tau)[1]
assert slow_high > 5 * table[2][1]
r_switch = np.exp(brentq(lambda x: 2 * feedback(
    line, solve_peak(line, np.exp(x))[0]) - 1, np.log(0.01), 0.0))

# ---- Size of neglected effects
array = line._replace(heat=rho0 * area / g_array)
perimeter = 2 * (width + height) * 1e-9
contact = line._replace(heat=rho0 * area * (1 / g + interface / perimeter))
lorenz = np.pi**2 / 3 * KB**2
k_metal = lorenz * T0 / rho0
healing = np.sqrt(k_metal * area / g)

print(f"line width, height: {width:.0f}, {height:.0f} nm")
print(f"dielectric below, above: {below:.0f}, {above:.0f} nm")
print(f"resistivity at T0: {rho0 * 1e8:.0f} uOhm cm; beta: {beta} 1/K")
print(f"dielectric conductivity: {k_diel} W/(m K)")
print(f"T0: {T0:.0f} K; Ea: {Ea} eV; n: {n}; j0: {j0 / MA_CM2:.0f} MA/cm2")
print(f"rough hcp-fcc change temperature: {T_phase:.0f} K")
print(f"shape factor, mesh 5, 2.5, 1.25 nm: {S5:.4f}, {S2:.4f}, {S1:.4f}")
print(f"last mesh shift: {100 * (S1 / S2 - 1):.2f} %")
print(f"domain shift, half width 800 to 1200 nm: {100 * (S_wide / S2 - 1):.3f} %")
print(f"round-wire bracket of shape factor: {S_in:.3f} to {S_out:.3f}")
print(f"heat conductance g: {g:.4f} W/(m K)")
print(f"heating at j0, no feedback: {line.heat * j0**2:.3f} K")
print(f"runaway duty limit r_min: {r_min_line:.1e}")
for r, dT, peak, slope, twice_p, ripple in table:
    gain = peak / table[0][2]
    print(f"r={r}: dT {dT:.3f} K, T {T0 + dT:.2f} K, peak {peak / MA_CM2:.2f} MA/cm2")
    print(f"  average {r * peak / MA_CM2:.3f}, rms {np.sqrt(r) * peak / MA_CM2:.2f} MA/cm2")
    print(f"  gain {gain:.3f}, bounds {r**-0.5:.3f} and {1 / r:.3f}")
    print(f"  exponent s {slope:.4f}, 2p {twice_p:.3f}, 3 GHz ripple {ripple:.3f} K")
print(f"duty where alternation starts to fail: {r_switch:.4f}")
print(f"alternation at r=0.01 ends between dT {cycle[0]:.2e} and {cycle[1]:.1f} K")
print(f"metal thermal time: {tau * 1e9:.2f} ns")
print(f"highest dT at r=0.1 if pulsed at 1 MHz, heat stored in metal only: {slow_high:.1f} K")
print(f"dense array, pitch {pitch:.0f} nm: g {g_array:.4f} W/(m K)")
print(f"  array mesh shift: {100 * (A1 / A2 - 1):.2f} %")
for r in duties:
    rise, peak = solve_peak(array, r)
    gain = peak / solve_peak(array, 1.0)[1]
    print(f"  array r={r}: dT {rise:.2f} K, peak {peak / MA_CM2:.2f} MA/cm2, gain {gain:.3f}")
change = solve_peak(contact, 0.1)[1] / table[2][2] - 1
print(f"interface resistance: {interface:.0e} m2 K/W")
print(f"  its change of peak at r=0.1, heat leaving evenly around the perimeter: {100 * change:.2f} %")
print(f"metal conductivity (Wiedemann-Franz): {k_metal:.1f} W/(m K)")
print(f"thermal healing length, heat flow along metal only: {healing * 1e9:.0f} nm")
for energy, power in ((1.0, 2.0), (3.0, 2.0), (2.0, 1.0)):
    other = line._replace(Ea=energy, n=power)
    peak = solve_peak(other, 0.1)[1]
    gain = peak / solve_peak(other, 1.0)[1]
    print(f"Ea={energy} eV, n={power}, r=0.1: peak {peak / MA_CM2:.2f} MA/cm2, gain {gain:.3f}")
print("every check passed")
```

Printed output:

```
line width, height: 20, 40 nm
dielectric below, above: 200, 100 nm
resistivity at T0: 15 uOhm cm; beta: 0.002 1/K
dielectric conductivity: 0.3 W/(m K)
T0: 378 K; Ea: 2.0 eV; n: 2.0; j0: 10 MA/cm2
rough hcp-fcc change temperature: 700 K
shape factor, mesh 5, 2.5, 1.25 nm: 1.7166, 1.7104, 1.7079
last mesh shift: -0.14 %
domain shift, half width 800 to 1200 nm: 0.093 %
round-wire bracket of shape factor: 1.479 to 1.825
heat conductance g: 0.5124 W/(m K)
heating at j0, no feedback: 2.342 K
runaway duty limit r_min: 1.0e-29
r=1.0: dT 1.766 K, T 379.77 K, peak 8.67 MA/cm2
  average 8.669, rms 8.67 MA/cm2
  gain 1.000, bounds 1.000 and 1.000
  exponent s 0.8890, 2p 0.285, 3 GHz ripple 0.000 K
r=0.5: dT 2.935 K, T 380.94 K, peak 15.79 MA/cm2
  average 7.893, rms 11.16 MA/cm2
  gain 1.821, bounds 1.414 and 2.000
  exponent s 0.8396, 2p 0.472, 3 GHz ripple 0.082 K
r=0.1: dT 7.358 K, T 385.36 K, peak 55.64 MA/cm2
  average 5.564, rms 17.60 MA/cm2
  gain 6.419, bounds 3.162 and 10.000
  exponent s 0.7307, 2p 1.167, 3 GHz ripple 0.372 K
r=0.01: dT 17.068 K, T 395.07 K, peak 265.46 MA/cm2
  average 2.655, rms 26.55 MA/cm2
  gain 30.621, bounds 10.000 and 100.000
  exponent s 0.6379, 2p 2.625, 3 GHz ripple 0.949 K
duty where alternation starts to fail: 0.1383
alternation at r=0.01 ends between dT 1.04e-12 and 440.6 K
metal thermal time: 5.93 ns
highest dT at r=0.1 if pulsed at 1 MHz, heat stored in metal only: 84.8 K
dense array, pitch 40 nm: g 0.0595 W/(m K)
  array mesh shift: -0.05 %
  array r=1.0: dT 6.85 K, peak 5.79 MA/cm2, gain 1.000
  array r=0.5: dT 9.34 K, peak 9.54 MA/cm2, gain 1.647
  array r=0.1: dT 16.34 K, peak 28.02 MA/cm2, gain 4.839
  array r=0.01: dT 28.56 K, peak 115.76 MA/cm2, gain 19.993
interface resistance: 1e-08 m2 K/W
  its change of peak at r=0.1, heat leaving evenly around the perimeter: -1.12 %
metal conductivity (Wiedemann-Franz): 61.6 W/(m K)
thermal healing length, heat flow along metal only: 310 nm
Ea=1.0 eV, n=2.0, r=0.1: peak 66.14 MA/cm2, gain 7.171
Ea=3.0 eV, n=2.0, r=0.1: peak 49.64 MA/cm2, gain 6.024
Ea=2.0 eV, n=1.0, r=0.1: peak 45.54 MA/cm2, gain 5.771
every check passed
```
